# Three-Omega Line Heater on an Anisotropic Substrate: What the Slope Measures: a numerical check

```python
"""
Three-omega line heater on an anisotropic substrate.

Result under test: for a line along y on the surface z = 0,
    d Re(T) / d ln(frequency) = -p / (2 pi sqrt(D)),
    D = Kxx*Kzz - Kxz**2,
when the thermal depth is much larger than the half-width b and much smaller
than the line length and substrate thickness.  If y is a principal axis,
sqrt(D) is the geometric mean of the two perpendicular conductivities.

T: complex temperature amplitude averaged over the heater; p: heating
amplitude per length; K: conductivity tensor; C: heat capacity per volume.
The heating angular frequency is Omega = 2*omega = 4*pi*f, f being the
current frequency.  Time factor: exp(+i Omega t).  SI units internally.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.sparse.linalg import spsolve
from scipy.special import kv

# Rough Bi2Te3 properties near room temperature, c axis normal to surface
k_a, k_c, C = 2.0, 1.0, 1.2e6
kx, ky, kz = k_a, k_a, k_c
g = np.sqrt(kx * kz)
b, L, thickness = 5e-6, 5e-3, 0.5e-3
# Rough oxide and platinum film properties
film, k_film, C_film = 200e-9, 1.3, 1.6e6
metal, C_metal = 100e-9, 2.8e6
R0, alpha, I0, T0 = 1000.0, 0.003, 4e-3, 300.0
# Rough properties of air
k_gas, C_gas = 0.026, 1.2e3
V0 = I0 * R0
power = I0**2 * R0 / 2
p = power / L
heater_capacity = C_metal * metal * 2 * b


def complex_quad(function, lower, upper, **options):
    real = quad(lambda t: np.real(function(t)), lower, upper, **options)[0]
    imag = quad(lambda t: np.imag(function(t)), lower, upper, **options)[0]
    return real + 1j * imag


def strip_average(kappa_b):
    """Average of K0(kappa*|x-x'|) over source and sensor points."""
    return complex_quad(lambda t: 2 * (1 - t) * kv(0, 2 * kappa_b * t),
                        0, 1, epsabs=1e-11, epsrel=1e-11, limit=200)


# Composite Gauss rule for the dimensionless wave number u = q*b
edges = np.concatenate(([0.0], np.geomspace(1e-4, 1, 25),
                        np.arange(2.5, 400, 1.5)))
gx, gw = np.polynomial.legendre.leggauss(12)
half = np.diff(edges) / 2
u = ((edges[:-1] + half)[:, None] + half[:, None] * gx).ravel()
u_weight = (half[:, None] * gw).ravel()


def impedance(q, s, film_thickness, substrate_thickness):
    """Surface temperature per flux; the back is held at fixed temperature."""
    m = np.sqrt((kx * q**2 + s * C) / kz)
    decay = np.exp(-2 * m * substrate_thickness)
    z_sub = (1 - decay) / (1 + decay) / (kz * m)
    mf = np.sqrt(q**2 + s * C_film / k_film)
    t = np.tanh(mf * film_thickness)
    return (z_sub + t / (k_film * mf)) / (1 + z_sub * k_film * mf * t)


def response(f, d=0.0, heat_cap=0.0, h=0.05, width=b,
             gas=False, radiation=0.0, length=np.inf):
    """Heater temperature per power per length, in K m/W."""
    s = 4j * np.pi * f
    q = u / width
    admittance = 1 / impedance(q, s, d, h) + radiation
    if gas:
        admittance = admittance + k_gas * np.sqrt(q**2 + s * C_gas / k_gas)
    F = np.sum(u_weight * (np.sin(u) / u)**2 / admittance) / (np.pi * width)
    if np.isfinite(length):
        F -= 1 / (np.pi * g * length * np.sqrt(s * C / ky))
    return F / (1 + s * heat_cap * F)


frequencies = np.geomspace(10, 100, 11)


def apparent(**options):
    values = [response(f, **options).real for f in frequencies]
    slope = np.polyfit(np.log(frequencies), values, 1)[0]
    return -1 / (2 * np.pi * slope)


# Direct finite-element solution, with b = C = p = 1
def element_matrices(grid):
    h = np.diff(grid)
    n = len(grid)
    mass, stiff, mixed = np.zeros(n), np.zeros(n), np.zeros(n)
    mass[:-1] += h / 3
    mass[1:] += h / 3
    stiff[:-1] += 1 / h
    stiff[1:] += 1 / h
    mixed[0], mixed[-1] = -0.5, 0.5
    M = sparse.diags([h / 6, mass, h / 6], [-1, 0, 1])
    S = sparse.diags([-1 / h, stiff, -1 / h], [-1, 0, 1])
    B = sparse.diags([np.full(n - 1, 0.5), mixed, np.full(n - 1, -0.5)],
                     [-1, 0, 1])
    return M, S, B


outer = np.cumsum(0.1 * 1.08**np.arange(80))
grid_z = np.concatenate(([0.0], outer))
grid_x = np.concatenate((-1 - outer[::-1], np.linspace(-1, 1, 21), 1 + outer))
Mx, Sx, Bx = element_matrices(grid_x)
Mz, Sz, Bz = element_matrices(grid_z)
cells = np.diff(grid_x)
heated = np.abs((grid_x[1:] + grid_x[:-1]) / 2) < 1
load_x = np.zeros(len(grid_x))
load_x[:-1] += cells * heated / 2
load_x[1:] += cells * heated / 2
surface = np.zeros(len(grid_z))
surface[0] = 1
load = np.kron(load_x, surface) / 2


def fem_temperature(K, Omega):
    A = (K[0, 0] * sparse.kron(Sx, Mz) + K[1, 1] * sparse.kron(Mx, Sz)
         + K[0, 1] * (sparse.kron(Bx, Bz.T) + sparse.kron(Bx.T, Bz))
         + 1j * Omega * sparse.kron(Mx, Mz))
    return load @ spsolve(A.tocsc(), load.astype(complex))


k1, k2 = 5.0, 1.0
fem_results = []
for angle in (0, 35, 90):
    c, s = np.cos(np.radians(angle)), np.sin(np.radians(angle))
    rotation = np.array([[c, -s], [s, c]])
    K = rotation @ np.diag([k1, k2]) @ rotation.T
    temperatures = []
    for Omega in (0.002, 0.008):
        value = fem_temperature(K, Omega)
        D = np.linalg.det(K)
        kappa = np.sqrt(1j * Omega * K[1, 1] / D)
        formula = strip_average(kappa) / (np.pi * np.sqrt(D))
        # One percent allows for the graded mesh and the flux edges.
        assert abs(value / formula - 1) < 0.01
        temperatures.append(value.real)
    found = np.log(4) / (2 * np.pi * (temperatures[0] - temperatures[1]))
    assert abs(found / np.sqrt(k1 * k2) - 1) < 0.01
    fem_results.append((angle, found, np.sqrt(K[0, 0] * K[1, 1])))

# Fourier integral against the real-space average
for f in (10, 100):
    kb = b * np.sqrt(4j * np.pi * f * C / kx)
    assert abs(response(f) * np.pi * g / strip_average(kb) - 1) < 1e-5

# Expansion and finite-width correction for uniform flux under the heater
eps = 0.01
kb = np.sqrt(1j * eps)
leading = -np.log(kb) + 1.5 - np.euler_gamma
correction = kb**2 / 6 * (19 / 12 - np.euler_gamma - np.log(kb))
assert abs(strip_average(kb) - leading - correction) < 0.02 * abs(correction)
step = 0.1
upper = strip_average(np.sqrt(1j * eps * np.exp(step))).real
lower = strip_average(np.sqrt(1j * eps * np.exp(-step))).real
width_error = 1 + 2 * (upper - lower) / (2 * step)
assert abs(width_error / (np.pi * eps / 12) - 1) < 0.03

# Electrical harmonics by projection of sampled waveforms
phase = 2 * np.pi * np.arange(4096) / 4096
current = I0 * np.cos(phase)
assert np.isclose(2 * np.mean(current**2 * R0 * np.cos(2 * phase)), power)
T_test = p * response(30)
voltage = current * R0 * (1 + alpha * np.real(T_test * np.exp(2j * phase)))
third = 2 * np.mean(voltage * np.exp(-3j * phase))
assert np.isclose(third, V0 * alpha * T_test / 2, rtol=1e-9)

# Line at 45 degrees to c on a face whose normal is an a axis:
# integrate the anisotropic point-source solution along the line.
axis = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
K_oblique = k_a * np.eye(3) - (k_a - k_c) * np.outer(axis, axis)
D_oblique = K_oblique[0, 0] * K_oblique[2, 2] - K_oblique[0, 2]**2
K_inverse = np.linalg.inv(K_oblique)
s30 = 4j * np.pi * 30
offset = 20e-6


def point_source(x, y, tensor_inverse, determinant):
    r = np.array([x, y, 0.0])
    rho = np.sqrt(r @ tensor_inverse @ r)
    return np.exp(-np.sqrt(s30 * C) * rho) / (
        2 * np.pi * np.sqrt(determinant) * rho)


reach = 30 * np.sqrt(k_a / (abs(s30) * C))
det_oblique = np.linalg.det(K_oblique)
integrated = complex_quad(
    lambda y: point_source(offset, y, K_inverse, det_oblique),
    -reach, reach, points=[-offset, 0, offset], limit=400)
line_kappa = np.sqrt(s30 * C * K_oblique[2, 2] / D_oblique)
expected = kv(0, line_kappa * offset) / (np.pi * np.sqrt(D_oblique))
assert abs(integrated / expected - 1) < 1e-5
assert np.isclose(D_oblique, det_oblique * K_inverse[1, 1])

# End correction by direct averaging along a finite line
aligned_inverse = np.diag([1 / kx, 1 / ky, 1 / kz])
mean_offset = 2 * b / 3
near = complex_quad(lambda y: 2 * y / L * point_source(
    mean_offset, y, aligned_inverse, kx * ky * kz), 0, reach,
    points=[mean_offset, 10 * mean_offset], limit=400)
end_formula = 1 / (np.pi * g * L * np.sqrt(s30 * C / ky))
# The formula drops terms of relative order b divided by thermal depth.
assert reach < L
assert abs(near / end_formula - 1) < 0.08

# Layer impedance against explicit matching of temperature and flux
q_test, d_test, h_test = 1e4, 20e-6, 100e-6
m = np.sqrt((kx * q_test**2 + s30 * C) / kz)
mf = np.sqrt(q_test**2 + s30 * C_film / k_film)
ep, em = np.exp(mf * d_test), np.exp(-mf * d_test)
matching = np.array([
    [k_film * mf, -k_film * mf, 0],
    [em, ep, -np.sinh(m * h_test)],
    [k_film * mf * em, -k_film * mf * ep, -kz * m * np.cosh(m * h_test)]])
coefficients = np.linalg.solve(matching, np.array([1, 0, 0], complex))
assert np.isclose(coefficients[0] + coefficients[1],
                  impedance(q_test, s30, d_test, h_test), rtol=1e-9)

# Thin-film offset in the limit of small thickness and low frequency
thin = 2e-9
increment = (response(0.001, d=thin) - response(0.001)).real
offset_formula = thin / (2 * b * k_film) * (1 - k_film**2 / g**2)
assert abs(increment / offset_formula - 1) < 0.02

# Worked example with linear corrections; radiation is for a black surface.
# Resistance feedback and the temperature dependence of k are left out of
# the fits.  At this current they lower the inferred conductivity by more
# than the linear corrections in vacuum raise it.
bare = apparent()
assert abs(bare / g - 1) < 0.01
radiation = 4 * constants.sigma * T0**3
cases = [
    ("oxide film", dict(d=film)),
    ("heater heat capacity", dict(heat_cap=heater_capacity)),
    ("finite crystal thickness", dict(h=thickness)),
    ("finite line length", dict(length=L)),
    ("air instead of vacuum", dict(gas=True)),
    ("radiation", dict(radiation=radiation))]
full_options = dict(d=film, heat_cap=heater_capacity, h=thickness,
                    length=L, radiation=radiation)
full = apparent(**full_options)
assert abs(full / g - 1) < 0.05
wide = apparent(width=50e-6)
thin_crystal = apparent(h=50e-6)
assert abs(wide / g - 1) > 0.05 and abs(thin_crystal / g - 1) > 0.05
T_dc = p * response(0, d=film, h=thickness).real
# Rough conductivity and thermopower difference for a scale estimate
sigma_el, delta_S = 1e5, 20e-6
thermoelectric = sigma_el * (delta_S / 2)**2 * T0 / g

print(f"Bi2Te3 rough k_a, k_c: {k_a:.1f}, {k_c:.1f} W/(m K)")
print(f"Bi2Te3 rough heat capacity: {C/1e6:.1f} MJ/(m3 K)")
print(f"Line half-width, length: {b*1e6:.1f} um, {L*1e3:.1f} mm")
print(f"Crystal thickness: {thickness*1e3:.2f} mm")
print(f"Oxide thickness: {film*1e9:.0f} nm")
print(f"Oxide rough k, C: {k_film:.1f} W/(m K), {C_film/1e6:.1f} MJ/(m3 K)")
print(f"Pt thickness, rough C: {metal*1e9:.0f} nm, "
      f"{C_metal/1e6:.1f} MJ/(m3 K)")
print(f"Resistance, rough coefficient: {R0:.0f} ohm, {alpha:.4f} 1/K")
print(f"Current amplitude, voltage amplitude: {I0*1e3:.1f} mA, {V0:.1f} V")
print(f"Heating amplitude: {power*1e3:.2f} mW = {p:.2f} W/m over the line")
print(f"Geometric mean from k_a and k_c: {g:.4f} W/(m K)")
for f in (10, 100):
    Omega = 4 * np.pi * f
    eps_f = Omega * C * b**2 / kx
    T = p * response(f)
    V3 = V0 * alpha * T / 2
    print(f"{f} Hz: depth x, z: {np.sqrt(kx/(Omega*C))*1e6:.1f}, "
          f"{np.sqrt(kz/(Omega*C))*1e6:.1f} um")
    print(f"{f} Hz: epsilon, local width error: {eps_f:.5f}, "
          f"{100*np.pi*eps_f/12:.3f} %")
    print(f"{f} Hz: bare T in phase, out of phase: {T.real:.4f}, "
          f"{T.imag:.4f} K")
    print(f"{f} Hz: bare V3 in phase: {V3.real*1e3:.4f} mV")
print(f"Leading out-of-phase T: {-p/(4*g):.4f} K")
V3_values = [V0 * alpha * p * response(f).real / 2 for f in frequencies]
V3_slope = np.polyfit(np.log(frequencies), V3_values, 1)[0]
k_voltage = V0 * alpha * p / (4 * np.pi * abs(V3_slope))
print(f"Fitted V3 slope, 10-100 Hz: {V3_slope*1e3:.4f} mV per unit ln f")
print(f"Conductivity from V3 slope: {k_voltage:.4f} W/(m K)")
print(f"Finite-width change from geometric mean: {100*(bare/g-1):+.2f} %")
for name, options in cases:
    print(f"Change from bare result, {name}: "
          f"{100*(apparent(**options)/bare-1):+.2f} %")
print(f"Linear effects in vacuum: {full:.4f} W/(m K), {100*(full/g-1):+.2f} %")
print(f"Dc rise, long-line estimate: {T_dc:.2f} K")
print(f"Scale of k drift if k varies as 1/T: {100*T_dc/T0:.2f} %")
print(f"Scale of resistance feedback: {100*alpha*T_dc:.2f} %")
print(f"Rough electrical conductivity: {sigma_el:.0e} S/m")
print(f"Rough thermopower difference: {delta_S*1e6:.0f} uV/K")
print(f"Scale of thermoelectric eddy effect: {100*thermoelectric:.2f} %")
print(f"Bad design, half-width 50 um: {wide:.3f} W/(m K)")
print(f"Bad design, crystal 50 um on sink: {thin_crystal:.3f} W/(m K)")
print(f"Edge face, line normal to c: {np.sqrt(k_a*k_c):.4f} W/(m K)")
print(f"Edge face, line along c: {np.sqrt(k_a*k_a):.4f} W/(m K)")
print(f"Edge face, line at 45 deg: {np.sqrt(D_oblique):.4f} W/(m K)")
print(f"Finite elements, k1, k2: {k1:.1f}, {k2:.1f} (model units)")
print(f"Finite elements, geometric mean: {np.sqrt(k1*k2):.4f} (model units)")
for angle, found, diagonal in fem_results:
    print(f"Tilt {angle} deg: slope k {found:.4f}, "
          f"sqrt(Kxx Kzz) {diagonal:.4f} (model units)")
print("tests ok")
```

It prints:

```
Bi2Te3 rough k_a, k_c: 2.0, 1.0 W/(m K)
Bi2Te3 rough heat capacity: 1.2 MJ/(m3 K)
Line half-width, length: 5.0 um, 5.0 mm
Crystal thickness: 0.50 mm
Oxide thickness: 200 nm
Oxide rough k, C: 1.3 W/(m K), 1.6 MJ/(m3 K)
Pt thickness, rough C: 100 nm, 2.8 MJ/(m3 K)
Resistance, rough coefficient: 1000 ohm, 0.0030 1/K
Current amplitude, voltage amplitude: 4.0 mA, 4.0 V
Heating amplitude: 8.00 mW = 1.60 W/m over the line
Geometric mean from k_a and k_c: 1.4142 W/(m K)
10 Hz: depth x, z: 115.2, 81.4 um
10 Hz: epsilon, local width error: 0.00188, 0.049 %
10 Hz: bare T in phase, out of phase: 1.4621, -0.2824 K
10 Hz: bare V3 in phase: 8.7726 mV
100 Hz: depth x, z: 36.4, 25.8 um
100 Hz: epsilon, local width error: 0.01885, 0.493 %
100 Hz: bare T in phase, out of phase: 1.0483, -0.2795 K
100 Hz: bare V3 in phase: 6.2897 mV
Leading out-of-phase T: -0.2828 K
Fitted V3 slope, 10-100 Hz: -1.0784 mV per unit ln f
Conductivity from V3 slope: 1.4168 W/(m K)
Finite-width change from geometric mean: +0.18 %
Change from bare result, oxide film: -0.34 %
Change from bare result, heater heat capacity: -0.26 %
Change from bare result, finite crystal thickness: -0.01 %
Change from bare result, finite line length: +0.96 %
Change from bare result, air instead of vacuum: +1.84 %
Change from bare result, radiation: +0.03 %
Linear effects in vacuum: 1.4222 W/(m K), +0.56 %
Dc rise, long-line estimate: 2.16 K
Scale of k drift if k varies as 1/T: 0.72 %
Scale of resistance feedback: 0.65 %
Rough electrical conductivity: 1e+05 S/m
Rough thermopower difference: 20 uV/K
Scale of thermoelectric eddy effect: 0.21 %
Bad design, half-width 50 um: 1.636 W/(m K)
Bad design, crystal 50 um on sink: 2.438 W/(m K)
Edge face, line normal to c: 1.4142 W/(m K)
Edge face, line along c: 2.0000 W/(m K)
Edge face, line at 45 deg: 1.7321 W/(m K)
Finite elements, k1, k2: 5.0, 1.0 (model units)
Finite elements, geometric mean: 2.2361 (model units)
Tilt 0 deg: slope k 2.2371, sqrt(Kxx Kzz) 2.2361 (model units)
Tilt 35 deg: slope k 2.2389, sqrt(Kxx Kzz) 2.9210 (model units)
Tilt 90 deg: slope k 2.2392, sqrt(Kxx Kzz) 2.2361 (model units)
tests ok
```
